# Midgap zeros of same-sublattice Green's functions in half-filled Hubbard systems: test program

```python
# RESULT UNDER TEST: for a bipartite, particle-hole symmetric Hubbard model with
# a unique ground state, G_ij(z) = -eta_i eta_j G_ij(-z); hence G_ij(0) = 0 when
# i and j lie on the same sublattice. Zero energy is the middle of the charge gap.
# SYMBOLS: hop = one-body matrix, eta = +1/-1 on the two sublattices,
# U = on-site repulsion, V = intersite repulsion, G = spin-up Green's function,
# gamma = level width from each contact. Energies in eV, G in 1/eV.
# Site labels in printed output start at 1; array indices start at 0.
from functools import lru_cache
import numpy as np
import scipy.sparse as sp
from scipy import constants
from scipy.integrate import simpson
from scipy.linalg import expm
from scipy.optimize import brentq


@lru_cache(maxsize=None)
def fermions(sites):
    """Annihilators c[2*site+spin] and occupations occ[site, spin, state]."""
    modes = 2 * sites
    lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    string = sp.csr_matrix([[1.0, 0.0], [0.0, -1.0]])
    c = []
    for m in range(modes):
        op = sp.identity(1, format="csr")
        for k in range(modes):
            factor = string if k < m else lower if k == m else sp.identity(2)
            op = sp.kron(op, factor, format="csr")
        c.append(op)
    occ = np.array([(a.T @ a).diagonal() for a in c])
    return c, occ.reshape(sites, 2, -1)


def hamiltonian(hop, repulsion, V=None):
    sites = len(hop)
    c, occ = fermions(sites)
    diag = np.zeros(occ.shape[2])
    for i in range(sites):
        diag += repulsion[i] * (occ[i, 0] - 0.5) * (occ[i, 1] - 0.5)
        for j in range(i):
            if V is not None:
                diag += V[i, j] * (occ[i].sum(0) - 1) * (occ[j].sum(0) - 1)
    H = sp.diags(diag).tocsr()
    for i in range(sites):
        for j in range(sites):
            if hop[i, j] != 0:
                for s in (0, 1):
                    H = H + hop[i, j] * (c[2 * i + s].T @ c[2 * j + s])
    return H.tocsr()


def block(H, mask):
    idx = np.flatnonzero(mask)
    return H[idx][:, idx].toarray()


def ground(H, mask=None):
    """Lowest energy, its state, and distance to the next level in the sector."""
    if mask is None:
        mask = np.ones(H.shape[0], bool)
    e, v = np.linalg.eigh(block(H, mask))
    state = np.zeros(H.shape[0], dtype=v.dtype)
    state[mask] = v[:, 0]
    return e[0], state, e[1] - e[0]


def excited_sectors(H, sites, state):
    """States c_dagger_i|0>, c_i|0> (spin up) and Hamiltonian blocks N+1, N-1."""
    c, occ = fermions(sites)
    number = occ.sum((0, 1))
    n0 = int(round(float(number @ abs(state) ** 2)))
    plus, minus = number == n0 + 1, number == n0 - 1
    add = np.array([(c[2 * i].T @ state)[plus] for i in range(sites)]).T
    rem = np.array([(c[2 * i] @ state)[minus] for i in range(sites)]).T
    return add, rem, block(H, plus), block(H, minus)


def green_parts(sectors, e0, z):
    add, rem, hp, hm = sectors
    kp = hp - e0 * np.eye(len(hp))
    km = hm - e0 * np.eye(len(hm))
    particle = add.conj().T @ np.linalg.solve(z * np.eye(len(kp)) - kp, add)
    hole = (rem.conj().T @ np.linalg.solve(z * np.eye(len(km)) + km, rem)).T
    return particle, hole


def green_function(H, sites):
    e0, state, gap = ground(H)
    assert gap > 0.1, "ground state must be unique"
    sectors = excited_sectors(H, sites, state)
    return lambda z: sum(green_parts(sectors, e0, z))


def conjugation_matrix(sites):
    """Real W; W times complex conjugation is the particle-hole operation."""
    c, occ = fermions(sites)
    W = sp.identity(occ.shape[2], format="csr")
    for a in c:
        W = W @ (a + a.T)
    signs = np.prod(1 - 2 * occ[0::2].reshape(-1, occ.shape[2]), axis=0)
    return (W @ sp.diags(signs)).tocsr()


def chain(sites, t):
    return -t * (np.eye(sites, k=1) + np.eye(sites, k=-1))


def sector_minima(H, sites):
    number = fermions(sites)[1].sum((0, 1))
    return [np.linalg.eigvalsh(block(H, number == n))[0]
            for n in (sites - 1, sites, sites + 1)]


L, t, U, gamma, temperature = 4, 2.5, 5.0, 0.1, 300.0
eta = np.array([1, -1, 1, -1])
same = np.equal.outer(eta, eta)
kT = constants.k * temperature / constants.e
c, occ = fermions(L)
hop = chain(L, t)
H = hamiltonian(hop, [U] * L)
e0, gs, fock_gap = ground(H)
assert fock_gap > 0.1
sectors = excited_sectors(H, L, gs)
G = green_function(H, L)
particle, hole = green_parts(sectors, e0, 0.0)
G0 = particle + hole

# Midgap from the usual, unshifted Hubbard Hamiltonian
plain = hamiltonian(hop, [0.0] * L) + sp.diags(U * (occ[:, 0] * occ[:, 1]).sum(0))
e3, e4, e5 = sector_minima(plain.tocsr(), L)
mu, charge_gap = (e5 - e3) / 2, e5 + e3 - 2 * e4
assert abs(mu - U / 2) < 1e-9 and charge_gap > 0
up, down = occ[:, 0].sum(0), occ[:, 1].sum(0)
triplet_gap = ground(H, (up == 3) & (down == 1))[0] - e0
assert triplet_gap > 0

# Main claim on the chain, at midgap and at a complex energy
assert np.max(abs(G0[same])) < 1e-11
z = 0.4 + 0.3j
assert np.max(abs(G(z) + np.outer(eta, eta) * G(-z))) < 1e-11
assert abs(G(0.5)[0, 2]) > 1e-3 and abs(G0[0, 3]) > 1e-3

# Resolvent form against time integration of the defining correlator
zt, dt, steps = 0.3 + 1.0j, 0.01, 3000
step = expm(-1j * dt * (H.toarray() - e0 * np.eye(H.shape[0])))
bra_p, bra_h = c[0].T @ gs, c[0] @ gs
vectors = np.array([c[4].T @ gs, c[6].T @ gs, c[4] @ gs, c[6] @ gs]).T.astype(complex)
correlator = np.zeros((steps + 1, 2), complex)
for n in range(steps + 1):
    correlator[n] = (bra_p.conj() @ vectors[:, :2]
                     + (bra_h.conj() @ vectors[:, 2:]).conj())
    vectors = step @ vectors
times = dt * np.arange(steps + 1)
integral = -1j * simpson(np.exp(1j * zt * times)[:, None] * correlator,
                         x=times, axis=0)
time_error = np.max(abs(integral - G(zt)[0, 2:4]))
assert time_error < 1e-5  # Simpson error at the fastest phases

# Explicit particle-hole operation, including a ring with magnetic flux
W = conjugation_matrix(L)
for i in range(L):
    for s in (0, 1):
        a = c[2 * i + s]
        assert abs(W @ a @ W.T - eta[i] * a.T).max() < 1e-12
ring = np.zeros((L, L), complex)
for i, amp in enumerate([-2.5, -2.0, -3.0, -2.2 * np.exp(0.9j)]):
    ring[i, (i + 1) % L] = amp
    ring[(i + 1) % L, i] = np.conj(amp)
H_ring = hamiltonian(ring, [5.0, 3.0, 4.0, 6.0])
for h_test in (H, H_ring):
    assert abs(W @ h_test.conj() @ W.T - h_test).max() < 1e-11
    state = ground(h_test)[1]
    assert abs(abs(np.vdot(state, W @ state.conj())) - 1) < 1e-9
G_ring = green_function(H_ring, L)
ring_zero = np.max(abs(G_ring(0.0)[same]))
assert ring_zero < 1e-11
assert np.max(abs(G_ring(z) + np.outer(eta, eta) * G_ring(-z))) < 1e-11

# Neutral long-range repulsion keeps the zero
distance = abs(np.subtract.outer(np.arange(L), np.arange(L)))
V = np.where(distance > 0, 2.0 / np.maximum(distance, 1), 0.0)
G_long = green_function(hamiltonian(hop, [U] * L, V), L)(0.0)
assert np.max(abs(G_long[same])) < 1e-11

# Non-interacting limit against the inverse of the one-body matrix
G_free = green_function(hamiltonian(hop, [0.0] * L), L)(0.0)
assert np.max(abs(G_free + np.linalg.inv(hop))) < 1e-10

# Pairing of the poles at the two gap edges
add, rem, hp, hm = sectors
ep, vp = np.linalg.eigh(hp)
em, vm = np.linalg.eigh(hm)
ap = vp[:, ep < ep[0] + 1e-7].conj().T @ add
am = vm[:, em < em[0] + 1e-7].conj().T @ rem
res_add, res_rem = ap.conj().T @ ap, (am.conj().T @ am).T
pole_add, pole_rem = ep[0] - e0, e0 - em[0]
assert abs(pole_add + pole_rem) < 1e-9
assert np.max(abs(res_rem - np.outer(eta, eta) * res_add)) < 1e-9

# Three-site chain: a spin doublet breaks the premise
H3 = hamiltonian(chain(3, t), [U] * 3)
occ3 = fermions(3)[1]
u3, d3 = occ3[:, 0].sum(0), occ3[:, 1].sum(0)
doublet = []
for nu, nd in ((2, 1), (1, 2)):
    energy, state, _ = ground(H3, (u3 == nu) & (d3 == nd))
    assert abs(energy - ground(H3)[0]) < 1e-9
    doublet.append(sum(green_parts(excited_sectors(H3, 3, state), energy, 0.0)))
assert abs(doublet[0][0, 0]) > 1e-2
doublet_mean = (doublet[0] + doublet[1])[0, 0] / 2
assert abs(doublet_mean) < 1e-10

# Effective hopping v^2 G between outside orbitals: interacting six-site levels
v = 0.02
occ6 = fermions(6)[1]
mask6 = (occ6[:, 0].sum(0) == 3) & (occ6[:, 1].sum(0) == 2)


def splitting(i, j):
    big = np.zeros((6, 6))
    big[:4, :4] = hop
    big[i, 4] = big[4, i] = big[j, 5] = big[5, j] = v
    return ground(hamiltonian(big, [U] * 4 + [0.0] * 2), mask6)[2]


split14, split13 = splitting(0, 3), splitting(0, 2)
predicted14 = 2 * v ** 2 * abs(G0[0, 3])
assert abs(split14 / predicted14 - 1) < 1e-2  # next order is (v/gap)^2
assert split13 < 1e-2 * split14


# Transmission by wave matching with semi-infinite leads, no interaction
def wave_matching(i, j, tau=10.0):
    w, phase = np.sqrt(gamma * tau / 2), 1j  # band centre: exp(ik) = i
    A, b = np.zeros((6, 6), complex), np.zeros(6, complex)
    A[:4, :4] = hop
    A[i, 4] += w
    b[i] -= w
    A[j, 5] += w
    A[4, 4], A[4, i], b[4] = -tau * phase, w, tau / phase
    A[5, 5], A[5, j] = -tau * phase, w
    return abs(np.linalg.solve(A, b)[5]) ** 2


free14, free13 = wave_matching(0, 3), wave_matching(0, 2)
free14_weak = gamma ** 2 * abs(G_free[0, 3]) ** 2
assert abs(free14 / free14_weak - 1) < 3e-3  # next order in gamma
assert free13 < 1e-20

# Conductance and neglected effects for the interacting chain
T14 = gamma ** 2 * abs(G0[0, 3]) ** 2
quantum = constants.physical_constants["conductance quantum"][0]
x = np.linspace(-18, 18, 145)
g13 = np.array([G(kT * y)[0, 2] for y in x])
T13_thermal = gamma ** 2 * simpson(abs(g13) ** 2 / (4 * np.cosh(x / 2) ** 2), x=x)
slope = (G(1e-3)[0, 2] - G(-1e-3)[0, 2]) / 2e-3
T13_quadratic = gamma ** 2 * slope ** 2 * np.pi ** 2 * kT ** 2 / 3
assert abs(T13_thermal / T13_quadratic - 1) < 0.05  # higher powers of kT/gap
offset = 0.5
T13_offset = gamma ** 2 * abs(G(offset)[0, 2]) ** 2

t2, site_shift = 0.1, 0.2
second = hop - t2 * (np.eye(L, k=2) + np.eye(L, k=-2))
uneven = hop + np.diag([0, 0, 0, site_shift])
broken = []
for h_one in (second, uneven):
    H_b = hamiltonian(h_one, [U] * L)
    G_b = green_function(H_b, L)
    low, _, high = sector_minima(H_b, L)
    root = brentq(lambda e: G_b(e)[0, 2].real, -1.0, 1.0)
    value = G_b(0.0)[0, 2]
    assert abs(value) > 1e-4 and abs(root) > 1e-3
    broken.append((value, gamma ** 2 * value ** 2, root, (high - low) / 2))
assert abs(broken[1][2] - broken[1][3]) > 1e-3
triplet_weight = 3 * np.exp(-triplet_gap / kT)


def show(label, value, unit="", form=".5f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("hopping t", t, "eV", ".2f")
show("repulsion U", U, "eV", ".2f")
show("contact width gamma (each)", gamma, "eV", ".2f")
show("midgap mu of unshifted model", mu, "eV")
show("charge gap", charge_gap, "eV")
show("singlet-triplet gap", triplet_gap, "eV")
show("lowest excitation in whole Fock space", fock_gap, "eV")
show("largest same-sublattice |G(0)|", np.max(abs(G0[same])), "1/eV", ".1e")
for i, j in ((0, 1), (0, 3), (1, 2)):
    show(f"G{i+1}{j+1}(0)", G0[i, j], "1/eV")
for i, j in ((0, 0), (0, 2), (0, 3)):
    show(f"G{i+1}{j+1}(0) particle part", particle[i, j], "1/eV")
    show(f"G{i+1}{j+1}(0) hole part", hole[i, j], "1/eV")
show("lowest addition pole", pole_add, "eV")
show("highest removal pole", pole_rem, "eV")
for j in (2, 3):
    show(f"addition residue 1{j+1}", res_add[0, j])
    show(f"removal residue 1{j+1}", res_rem[0, j])
show("U=0: G14(0)", G_free[0, 3], "1/eV")
show("U=0: |G23(0)|, zero for any nonzero bonds", abs(G_free[1, 2]), "1/eV", ".1e")
show("time-integral error in G", time_error, "1/eV", ".1e")
show("flux ring: largest same-sublattice |G(0)|", ring_zero, "1/eV", ".1e")
show("long-range V: |G13(0)|", abs(G_long[0, 2]), "1/eV", ".1e")
show("long-range V: G14(0)", G_long[0, 3], "1/eV")
show("three sites, spin-up state: G11(0)", doublet[0][0, 0], "1/eV")
show("three sites, spin-down state: G11(0)", doublet[1][0, 0], "1/eV")
show("outside-orbital coupling v", v, "eV", ".2f")
show("level splitting, contacts 1-4", split14, "eV", ".4e")
show("predicted 2 v^2 |G14(0)|", predicted14, "eV", ".4e")
show("level splitting, contacts 1-3", split13, "eV", ".1e")
show("U=0 wave matching T14", free14, "", ".5e")
show("U=0 weak-coupling T14", free14_weak, "", ".5e")
show("U=0 wave matching T13", free13, "", ".1e")
show("T14 at midgap, U included", T14, "", ".4e")
show("conductance, contacts 1-4", T14 * quantum * 1e9, "nS", ".2f")
show("thermal energy at 300 K", kT, "eV")
show("slope dG13/dE at midgap", slope, "1/eV^2")
show("T13 thermal average at 300 K", T13_thermal, "", ".3e")
show("T13 from quadratic law at 300 K", T13_quadratic, "", ".3e")
show("conductance, contacts 1-3, 300 K", T13_thermal * quantum * 1e9, "nS", ".4f")
show(f"T13 at Fermi-level offset {offset} eV", T13_offset, "", ".3e")
for name, row in zip((f"second-neighbour hopping {t2} eV",
                      f"site-4 energy {site_shift} eV"), broken):
    print(f"{name}: G13(0) = {row[0]:.5f} 1/eV, T13(0) = {row[1]:.3e}")
    print(f"{name}: zero at {row[2]:.4f} eV, midgap at {row[3]:.4f} eV")
show("triplet thermal weight at 300 K", triplet_weight, "", ".1e")
print("PASS")
```

Running it gives:

```
hopping t: 2.50 eV
repulsion U: 5.00 eV
contact width gamma (each): 0.10 eV
midgap mu of unshifted model: 2.50000 eV
charge gap: 4.03204 eV
singlet-triplet gap: 1.97197 eV
lowest excitation in whole Fock space: 1.97197 eV
largest same-sublattice |G(0)|: 5.6e-17 1/eV
G12(0): 0.30067 1/eV
G14(0): -0.24630 1/eV
G23(0): 0.02344 1/eV
G11(0) particle part: -0.19427 1/eV
G11(0) hole part: 0.19427 1/eV
G13(0) particle part: 0.05576 1/eV
G13(0) hole part: -0.05576 1/eV
G14(0) particle part: -0.12315 1/eV
G14(0) hole part: -0.12315 1/eV
lowest addition pole: 2.01602 eV
highest removal pole: -2.01602 eV
addition residue 13: -0.20893
removal residue 13: -0.20893
addition residue 14: 0.31470
removal residue 14: -0.31470
U=0: G14(0): -0.40000 1/eV
U=0: |G23(0)|, zero for any nonzero bonds: 1.8e-16 1/eV
time-integral error in G: 1.1e-09 1/eV
flux ring: largest same-sublattice |G(0)|: 9.8e-17 1/eV
long-range V: |G13(0)|: 1.4e-17 1/eV
long-range V: G14(0): -0.20600 1/eV
three sites, spin-up state: G11(0): 0.35349 1/eV
three sites, spin-down state: G11(0): -0.35349 1/eV
outside-orbital coupling v: 0.02 eV
level splitting, contacts 1-4: 1.9705e-04 eV
predicted 2 v^2 |G14(0)|: 1.9704e-04 eV
level splitting, contacts 1-3: 2.2e-08 eV
U=0 wave matching T14: 1.59872e-03
U=0 weak-coupling T14: 1.60000e-03
U=0 wave matching T13: 0.0e+00
T14 at midgap, U included: 6.0665e-04
conductance, contacts 1-4: 47.00 nS
thermal energy at 300 K: 0.02585 eV
slope dG13/dE at midgap: 0.08071 1/eV^2
T13 thermal average at 300 K: 1.440e-07
T13 from quadratic law at 300 K: 1.432e-07
conductance, contacts 1-3, 300 K: 0.0112 nS
T13 at Fermi-level offset 0.5 eV: 1.898e-05
second-neighbour hopping 0.1 eV: G13(0) = -0.01159 1/eV, T13(0) = 1.343e-06
second-neighbour hopping 0.1 eV: zero at 0.1435 eV, midgap at 0.0985 eV
site-4 energy 0.2 eV: G13(0) = -0.00989 1/eV, T13(0) = 9.781e-07
site-4 energy 0.2 eV: zero at 0.1223 eV, midgap at 0.0576 eV
triplet thermal weight at 300 K: 2.2e-33
PASS
```
